# Residual fields in a periodic supercell with charged interfaces

## Premises and conventions

Two insulating layers, $a$ and $b$, of thicknesses $d_a$ and $d_b$ repeat along $z$ with period $L=d_a+d_b$. Layer $a$ occupies $0<z<d_a$ and layer $b$ occupies $d_a<z<L$. The plane $z=L$ is the periodic image of $z=0$, so one period contains two interfaces. The derivation rests on these premises:

1. Charges and fields are averaged over planes parallel to the interfaces, and every averaged quantity depends on $z$ alone.
2. Each layer responds linearly, with a uniform relative permittivity $\varepsilon_a$ or $\varepsilon_b$ for fields along $z$.
3. The interface at $z=0$ carries a fixed sheet charge $+\sigma$, and the one at $z=d_a$ carries $-\sigma$. These are charges per area that are not part of the linear response. There is no other such charge.
4. The electrostatic potential has the period $L$. This is the short-circuit condition.
5. Potential steps due to interface dipoles, counted in the direction of increasing $z$, add up to zero over one period.

The field component along $z$ is $E=-d\phi/dz$, and the displacement is $D=\varepsilon_0\varepsilon E$ with the permittivity of the layer concerned. A positive $E$ points towards increasing $z$. The elementary charge $e$ is positive, so an electron has the potential energy $-e\phi$. SI units are used.

Premise 5 allows the dipole steps to be separated from the rest. Steps $+\Delta$ at one interface and $-\Delta$ at the other form a periodic potential that is constant within each layer. Subtracting it changes no field inside the layers, and it leaves a potential $\phi$ that is both continuous and periodic. From here on $\phi$ denotes this remaining part.

## Two equations for two fields

Inside a layer there is no charge other than the linear response, so Gauss's law reads $dD/dz=0$. With a uniform permittivity the field is then constant in each layer. Call the two constants $E_a$ and $E_b$.

A flat Gaussian box around $z=0$ has layer $b$ of the preceding period below it and layer $a$ above it. The flux of $D$ out of the box, per area, equals the enclosed sheet charge:

$$
\varepsilon_0\varepsilon_a E_a-\varepsilon_0\varepsilon_b E_b=\sigma . \tag{1}
$$

A box around $z=d_a$ has layer $a$ below and layer $b$ above. It gives $\varepsilon_0\varepsilon_bE_b-\varepsilon_0\varepsilon_aE_a=-\sigma$, which is equation (1) again. The two interface conditions therefore supply one independent equation. Their agreement expresses the neutrality of the period: with charges $\sigma_1$ and $\sigma_2$ the sum of the two conditions would be $0=\sigma_1+\sigma_2$.

The second equation comes from the periodicity of the potential:

$$
0=\phi(0)-\phi(L)=\int_0^L E\,dz=E_ad_a+E_bd_b . \tag{2}
$$

Hence

$$
E_b=-\frac{d_a}{d_b}\,E_a . \tag{3}
$$

Inserting (3) into (1) gives

$$
\varepsilon_0\left(\varepsilon_a+\varepsilon_b\frac{d_a}{d_b}\right)E_a=\sigma .
$$

Multiplication by $d_b$ and division by the resulting factor of $E_a$ lead to

$$
\boxed{E_a=\frac{\sigma d_b}{\varepsilon_0(\varepsilon_ad_b+\varepsilon_bd_a)},\qquad
E_b=-\frac{\sigma d_a}{\varepsilon_0(\varepsilon_ad_b+\varepsilon_bd_a)}} \tag{4}
$$

The determinant of the linear system (1), (2) is $\varepsilon_0(\varepsilon_ad_b+\varepsilon_bd_a)$. It is positive for positive permittivities and thicknesses, so the solution is unique.

For $\sigma>0$ the field in $a$ points from the positive interface at $z=0$ to the negative one at $z=d_a$. The field in $b$ points from the positive interface at $z=L$ down to the negative one at $z=d_a$. In both layers the field thus runs from positive to negative charge, and the two directions along $z$ are opposite.

## The two layers as parallel capacitors

The potential difference between the positive and the negative interface is

$$
U=\phi(0)-\phi(d_a)=E_ad_a=\frac{\sigma d_ad_b}{\varepsilon_0(\varepsilon_ad_b+\varepsilon_bd_a)} . \tag{5}
$$

Define the capacitances per area $C_a=\varepsilon_0\varepsilon_a/d_a$ and $C_b=\varepsilon_0\varepsilon_b/d_b$. Dividing numerator and denominator of (5) by $d_ad_b$ gives

$$
U=\frac{\sigma}{C_a+C_b} . \tag{6}
$$

The capacitances add because each layer connects the same two interfaces, one directly and the other through the periodic boundary. The displacements are

$$
D_a=C_aU=\frac{C_a}{C_a+C_b}\,\sigma,\qquad
D_b=-C_bU=-\frac{C_b}{C_a+C_b}\,\sigma . \tag{7}
$$

The flux leaving the charge $\sigma$ is therefore divided between the layers in the ratio of their capacitances.

Three consequences follow from (4) and (5).

- **Scaling the cell.** If both thicknesses are multiplied by the same factor, the fields stay the same and $U$ is multiplied by that factor. Enlarging the cell at a fixed thickness ratio does not remove the fields.
- **Thickening one layer.** For $d_b\to\infty$ at fixed $d_a$, $E_a\to\sigma/(\varepsilon_0\varepsilon_a)$ and $E_b\to0$. Layer $a$ then carries the whole flux.
- **Exchanging the charges.** Replacing $\sigma$ by $-\sigma$ reverses both fields and leaves their magnitudes unchanged.

## Why the field in layer $a$ is residual

Compare the short-circuited cell with an open one, in which the same sheet charges are present but the displacement in layer $a$ is zero. Equation (1) then gives

$$
E_a^{\rm open}=0,\qquad E_b^{\rm open}=-\frac{\sigma}{\varepsilon_0\varepsilon_b} .
$$

Here layer $a$ is free of field, and the potential changes over one period by

$$
\phi(L)-\phi(0)=-E_b^{\rm open}d_b=\frac{\sigma d_b}{\varepsilon_0\varepsilon_b} .
$$

This change violates premise 4. A displacement $D_0$ that is the same in both layers leaves the jumps at the interfaces untouched, so it can be added without changing the sheet charges. It must cancel the potential change:

$$
D_0\left(\frac{d_a}{\varepsilon_0\varepsilon_a}+\frac{d_b}{\varepsilon_0\varepsilon_b}\right)=\frac{\sigma d_b}{\varepsilon_0\varepsilon_b}
\quad\Longrightarrow\quad
D_0=\frac{\sigma\varepsilon_ad_b}{\varepsilon_ad_b+\varepsilon_bd_a} .
$$

Division by $\varepsilon_0\varepsilon_a$ returns $E_a$ of equation (4). The field in layer $a$ is thus produced by the periodic boundary condition, which adds $D_0$ to the open solution. The same $D_0$ weakens the field in layer $b$ from $\sigma/(\varepsilon_0\varepsilon_b)$ to $|E_b|$.

## The same result from the energy

The stored field energy per area and period, as a function of the displacement $D$ in layer $a$, is

$$
W(D)=\frac{D^2d_a}{2\varepsilon_0\varepsilon_a}+\frac{(D-\sigma)^2d_b}{2\varepsilon_0\varepsilon_b},
$$

because (1) fixes the displacement in layer $b$ at $D-\sigma$. Its derivative is

$$
\frac{dW}{dD}=\frac{D}{\varepsilon_0\varepsilon_a}d_a+\frac{D-\sigma}{\varepsilon_0\varepsilon_b}d_b=E_ad_a+E_bd_b .
$$

It vanishes when condition (2) holds. The second derivative, $d_a/(\varepsilon_0\varepsilon_a)+d_b/(\varepsilon_0\varepsilon_b)$, is positive, so the short-circuited state is the minimum of $W$ at fixed sheet charges. With (7) the minimum value is

$$
W_{\min}=\tfrac12C_aU^2+\tfrac12C_bU^2=\tfrac12\sigma U . \tag{8}
$$

## The reciprocal-space form

A plane-wave representation of the potential contains the short-circuit condition from the outset. To show this explicitly, let both layers have the same permittivity $\varepsilon$. The charge density in one period is $\rho(z)=\sigma[\delta(z)-\delta(z-d_a)]$. With $G_n=2\pi n/L$ its Fourier coefficients are

$$
\rho_n=\frac1L\int_{\rm period}\rho(z)e^{-iG_nz}dz=\frac{\sigma}{L}\left(1-e^{-iG_nd_a}\right).
$$

The coefficient $\rho_0$ vanishes by neutrality. Poisson's equation gives $\phi_n=\rho_n/(\varepsilon_0\varepsilon G_n^2)$ for $n\ne0$, while $\phi_0$ is an arbitrary constant. Every term $\phi_ne^{iG_nz}$ has the period $L$, so no linear term in $z$ can occur and the mean field is zero.

The potential difference between the interfaces is

$$
U=\sum_{n\ne0}\phi_n\left(1-e^{iG_nd_a}\right)
=\frac{\sigma}{\varepsilon_0\varepsilon L}\sum_{n\neq0}\frac{2-2\cos G_nd_a}{G_n^2} .
$$

The terms $n$ and $-n$ are equal. With $x=d_a/L$ this becomes

$$
U=\frac{\sigma L}{\pi^2\varepsilon_0\varepsilon}\sum_{n=1}^{\infty}\frac{1-\cos2\pi nx}{n^2} .
$$

The Fourier series of the second Bernoulli polynomial states that $\sum_{n\ge1}n^{-2}\cos2\pi nx=\pi^2(\tfrac16-x+x^2)$ for $0\le x\le1$. At $x=0$ it gives $\sum_{n\ge1}n^{-2}=\pi^2/6$. The sum in $U$ is therefore $\pi^2x(1-x)$, and

$$
U=\frac{\sigma L}{\varepsilon_0\varepsilon}\,x(1-x)=\frac{\sigma d_ad_b}{\varepsilon_0\varepsilon L} .
$$

This is equation (5) for $\varepsilon_a=\varepsilon_b=\varepsilon$.

## Consequences for band offsets

Let the conduction and valence band edges in layer $i$ be

$$
E_{c,i}(z)=\epsilon_{c,i}-e\phi(z),\qquad E_{v,i}(z)=\epsilon_{v,i}-e\phi(z),
$$

where the constants $\epsilon_{c,i}$ and $\epsilon_{v,i}$ include the dipole steps separated off above. Since $\phi$ is continuous, the conduction band offset at either interface is $\epsilon_{c,b}-\epsilon_{c,a}$. The slopes cancel if both edges are extrapolated to the same interface.

They also cancel if the edges are compared at the centres of the layers. In layer $a$ the potential falls linearly from $\phi(0)$ to $\phi(d_a)$, and in layer $b$ it rises linearly from $\phi(d_a)$ back to $\phi(L)=\phi(0)$. Both centres lie at the potential $[\phi(0)+\phi(d_a)]/2$. If instead the edge of one layer is taken at $z=0$ and that of the other at $z=d_a$, the difference is in error by $eU$ in magnitude.

The fields also limit the range in which $\sigma$ can remain fixed. For $\sigma>0$ the potential is highest at $z=0$ and lowest at $z=d_a$. Both layers meet at each interface. The lowest conduction edge in the cell is therefore $\min_i\epsilon_{c,i}-e\phi(0)$, and the highest valence edge is $\max_i\epsilon_{v,i}-e\phi(d_a)$. With the stack gap $\Gamma=\min_i\epsilon_{c,i}-\max_i\epsilon_{v,i}$, the filled states lie below the empty ones if

$$
eU<\Gamma . \tag{9}
$$

If (9) is violated, electrons lower their energy by moving from the valence edge at the negative interface to the conduction edge at the positive interface. This transfer reduces both sheet charges, and premise 3 no longer holds. At a fixed ratio $d_a/d_b$, $U$ is proportional to $d_a$, so (9) sets a largest thickness

$$
d_a^{\max}=d_a\,\frac{\Gamma}{eU} . \tag{10}
$$

## Sheet charge of a stack of charged planes

In a SrTiO₃/LaAlO₃ cell grown along a cube axis, let $a$ be SrTiO₃ and $b$ be LaAlO₃. The model assigns assumed formal ionic charges: $+2e$ to Sr, $+4e$ to Ti, $+3e$ to La and Al, and $-2e$ to O. The SrO and TiO₂ planes are then neutral. With one formula unit of each plane per in-plane cell of area $A$, a LaO plane carries $+s$ and an AlO₂ plane $-s$, where $s=e/A$.

Let layer $b$ consist of whole cells of height $c_b$. In the direction of increasing $z$, each has an AlO₂ plane at height $c_b/4$ and a LaO plane at $3c_b/4$. The interface at $z=0$ then joins LaO to TiO₂, and the one at $z=d_a$ joins SrO to AlO₂.

All charge now sits on planes inside layer $b$, so $D$ is continuous at the interfaces. Coming from layer $a$ with the value $D_a$, it drops to $D_a-s$ at each AlO₂ plane and returns to $D_a$ at the next LaO plane. Each of the two values occupies half of the cell height. The mean displacement in layer $b$ is

$$
\bar D_b=D_a-\frac s2 .
$$

Two sheets at the interfaces would give $D_b=D_a-\sigma$. The potential drop across layer $b$ is $\bar D_bd_b/(\varepsilon_0\varepsilon_b)$, so both descriptions give the same closure condition (2) if

$$
\sigma=\frac s2=\frac{e}{2A} . \tag{11}
$$

The positive sheet belongs to the LaO/TiO₂ interface. Equation (4) then gives the field in layer $a$ and the mean field in layer $b$.

## Numerical illustration: a SrTiO₃/LaAlO₃ cell

The cell contains 8 unit cells of SrTiO₃ and 4 unit cells of LaAlO₃. The LaAlO₃ layer is assumed to share the square in-plane cell of SrTiO₃, so $A=a_{\rm STO}^2$. The linear bulk permittivity is assumed to apply to the SrTiO₃ layer.

| Quantity | Value | Origin |
|---|---|---|
| $a_{\rm STO}$ | 3.905 Å | compiled value, room temperature, Zhang 2017 |
| $\varepsilon_a$, static | 310 | compiled value, room temperature, Hong 2013 |
| $\varepsilon_b$, static | 25 | assumed |
| $c_b$ | 3.8 Å | assumed |
| $\Gamma$ | 3 eV | assumed |

The thicknesses are $d_a=$ 3.12 nm and $d_b=$ 1.52 nm. Equation (11) gives the sheet charge

$$
\sigma=\frac{e}{2a_{\rm STO}^2}=0.525\ \mathrm{C/m^2} .
$$

Equation (4) then yields

$$
E_a=0.164\ \mathrm{V/nm},\qquad E_b=−0.337\ \mathrm{V/nm} .
$$

The field in the SrTiO₃ layer points from the LaO/TiO₂ interface to the SrO/AlO₂ interface. The mean field in the LaAlO₃ layer has the opposite direction and a larger magnitude, because this layer is the thinner one. By (7), the SrTiO₃ layer carries the fraction 0.858 of the flux from the positive sheet.

The potential difference between the interfaces is $U=$ 0.513 V. Comparing band edges at opposite interfaces would therefore shift the apparent offset by 0.513 eV. The field energy (8) is 0.128 eV per in-plane cell and period.

Since $eU$ is smaller than the assumed stack gap, condition (9) is met and the fixed sheet charges are consistent with the model. At the same thickness ratio, (10) places the limit at a SrTiO₃ thickness of 18.3 nm. These fields, energies and limits belong to the model with the assumed parameters stated above.